# Angle-averaged thermal emission from Coulomb traps in leaking dielectrics: verification in Python

```python
"""
Result under test: field enhancement of thermal emission from a Coulomb trap,
    E(g) = 1/2 + [1 + (g - 1) exp(g)] / g^2,    g = lowering / kT,
for straight-ray escape with isotropic attempts.
Potential energy: V(r, c) = -A/r - f r c, with c the cosine of the angle from
the force f, and A = e^2/(4 pi eps0 kappa). Axial lowering: 2 sqrt(A f).
Backward rays (c < 0) have no barrier top; escape is counted where the Coulomb
force and the radial field force have equal size.
Energies in eV, lengths in angstrom, forces in eV/angstrom.
"""
import numpy as np
import sympy as sp
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

COULOMB = const.e / (4 * np.pi * const.epsilon_0) * 1e10   # eV angstrom
HARTREE = const.physical_constants["Hartree energy in eV"][0]
BOHR = const.physical_constants["Bohr radius"][0] * 1e10

kappa = 2.0
depth = 1.0
kT = 0.03
forces = [1e-4, 1e-3, 1e-2]
A = COULOMB / kappa


def potential(r, c, f):
    return -A / r - f * r * c


def forward_top(c, f):
    """Numerical maximum of V along a forward ray: radius and height."""
    res = minimize_scalar(lambda x: -potential(np.exp(x), c, f),
                          bounds=(0.0, np.log(1e6)), method="bounded",
                          options={"xatol": 1e-8})
    return np.exp(res.x), -res.fun


def backward_threshold(c, f):
    """Highest V met on a backward ray up to the radius of equal forces."""
    x = brentq(lambda y: np.log(A) - 2 * y - np.log(f * abs(c)),
               0.0, np.log(1e6), xtol=1e-13)
    values = potential(np.geomspace(1.0, np.exp(x), 300), c, f)
    assert np.all(np.diff(values) > 0)
    return values.max()


nodes, weights = np.polynomial.legendre.leggauss(80)
cosines, weights = (nodes + 1) / 2, weights / 2


def sphere_average(f, thermal):
    """Emission ratio from numerical thresholds on rays over the full sphere."""
    ahead = np.array([forward_top(c, f)[1] for c in cosines])
    behind = np.array([backward_threshold(-c, f) for c in cosines])
    return 0.5 * np.sum(weights * (np.exp(-ahead / thermal)
                                   + np.exp(-behind / thermal)))


def enhancement(g):
    return 0.5 + (1 + (g - 1) * np.exp(g)) / g**2


def log_slope(g):
    return ((g * g - 2 * g + 2) * np.exp(g) - 2) / g**3 / enhancement(g)


def cone_fraction(angle, g):
    def part(s):
        return (1 + (g * s - 1) * np.exp(g * s)) / g**2
    return 1 - part(np.sqrt(np.cos(angle))) / part(1.0)


# Symbolic integral, small-g series and limits of the logarithmic slope
G, S = sp.symbols("g s", positive=True)
closed = sp.Rational(1, 2) + (1 + (G - 1) * sp.exp(G)) / G**2
integral = sp.Rational(1, 2) + sp.integrate(S * sp.exp(G * S), (S, 0, 1))
assert sp.simplify(sp.expand(integral - closed)) == 0
series = sp.series(closed, G, 0, 4).removeO()
assert sp.expand(series - (1 + G / 3 + G**2 / 8 + G**3 / 30)) == 0
assert abs(log_slope(0.01) - 1 / 3) < 2e-3
assert abs(log_slope(500.0) - 1) < 3e-3

# Large-g form against direct quadrature
for big in (20, 40):
    direct = mp.mpf(1) / 2 + mp.quad(lambda s: s * mp.exp(big * s), [0, 0.5, 1])
    asymptote = mp.exp(big) / big * (1 - mp.mpf(1) / big)
    assert abs(direct / asymptote - 1) < 1e-7

# The slope is a mean of s, and its derivative is the variance of s
for g in (0.5, 2.0, 6.0, 18.0):
    m0, m1, m2 = [quad(lambda s: s**(n + 1) * np.exp(g * s), 0, 1,
                       epsabs=0, epsrel=1e-11)[0] for n in range(3)]
    mean = m1 / (m0 + 0.5)
    variance = m2 / (m0 + 0.5) - mean**2
    change = (log_slope(g + 1e-3) - log_slope(g - 1e-3)) / 2e-3
    assert abs(mean - log_slope(g)) < 1e-8
    assert variance > 0 and abs(change - variance) < 1e-6

# Ray thresholds, and the transverse force at the ray maxima
for f in forces:
    for c in (0.1, 0.5, 1.0):
        radius, top = forward_top(c, f)
        assert abs(radius / np.sqrt(A / (f * c)) - 1) < 1e-5
        assert abs(top / (-2 * np.sqrt(A * f * c)) - 1) < 1e-9
        assert abs(backward_threshold(-c, f)) < 1e-9
        theta, step = np.arccos(c), 1e-4
        transverse = -(potential(radius, np.cos(theta + step), f)
                       - potential(radius, np.cos(theta - step), f)) \
            / (2 * step * radius)
        assert abs(abs(transverse) - f * np.sin(theta)) < 1e-6 * f

print(f"relative permittivity: {kappa:.1f}")
print(f"trap depth: {depth:.2f} eV")
print(f"thermal energy kT: {kT:.3f} eV")
print(f"e^2/(4 pi eps0): {COULOMB:.4f} eV angstrom")
print(f"e^2/(4 pi eps0 kappa): {A:.4f} eV angstrom")

for f in forces:
    lowering = 2 * np.sqrt(A * f)
    g = lowering / kT
    ratio = enhancement(g)
    slope = log_slope(g)
    numeric = sphere_average(f, kT)
    # quadrature of the square-root edge at c = 0 limits the accuracy
    assert abs(numeric / ratio - 1) < 1e-5

    # Same lowering from the atomic-unit expression
    f_au = f * BOHR / HARTREE
    lowering_au = 2 * np.sqrt(f_au / kappa)
    assert abs(lowering_au * HARTREE / -forward_top(1.0, f)[1] - 1) < 1e-7

    # Permittivity that a one-direction fit would return
    root, h = np.sqrt(f), 0.01 * np.sqrt(f)
    field_slope = np.log(sphere_average((root + h)**2, kT)
                         / sphere_average((root - h)**2, kT)) / (2 * h)
    kappa_fit = 4 * COULOMB / (kT * field_slope)**2
    kappa_app = kappa / slope**2
    assert abs(kappa_fit / kappa_app - 1) < 1e-4

    # Arrhenius slope at fixed field
    inv, d = 1 / kT, 0.01 / kT
    log_rates = [-depth * b + np.log(sphere_average(f, 1 / b))
                 for b in (inv + d, inv - d)]
    activation_fit = -(log_rates[0] - log_rates[1]) / (2 * d)
    activation = depth - slope * lowering
    assert abs(activation_fit - activation) < 5e-5

    # Cone that holds half of the forward emission
    half_angle = brentq(lambda t: cone_fraction(t, g) - 0.5, 1e-3, 1.57)

    def density(t):
        return np.sin(t) * np.exp(g * np.sqrt(max(np.cos(t), 0.0)))
    inside = quad(density, 0, half_angle, epsabs=0, epsrel=1e-9)[0]
    outside = quad(density, half_angle, np.pi / 2, epsabs=0, epsrel=1e-9)[0]
    assert abs(inside / (inside + outside) - 0.5) < 1e-6

    print(f"--- force: {f:.4f} eV/angstrom")
    print(f"saddle distance: {np.sqrt(A / f):.2f} angstrom")
    print(f"axial lowering: {lowering:.4f} eV = {lowering_au:.6f} hartree")
    print(f"remaining axial barrier: {depth - lowering:.4f} eV")
    print(f"g: {g:.4f} (no unit)")
    print(f"enhancement, closed form: {ratio:.6g} (no unit)")
    print(f"enhancement, numerical rays: {numeric:.6g} (no unit)")
    print(f"one-direction factor exp(g): {np.exp(g):.6g} (no unit)")
    print(f"enhancement / exp(g): {ratio / np.exp(g):.5f} (no unit)")
    print(f"backward share of emission: {0.5 / ratio:.3e} (no unit)")
    print(f"logarithmic slope m: {slope:.5f} (no unit)")
    print(f"apparent permittivity: {kappa_app:.4f} (no unit)")
    print(f"apparent activation energy: {activation:.4f} eV")
    print(f"half-emission cone angle: {np.degrees(half_angle):.2f} degrees")

print("finished without a failed check")
```

Output:

```
relative permittivity: 2.0
trap depth: 1.00 eV
thermal energy kT: 0.030 eV
e^2/(4 pi eps0): 14.3996 eV angstrom
e^2/(4 pi eps0 kappa): 7.1998 eV angstrom
--- force: 0.0001 eV/angstrom
saddle distance: 268.32 angstrom
axial lowering: 0.0537 eV = 0.001972 hartree
remaining axial barrier: 0.9463 eV
g: 1.7888 (no unit)
enhancement, closed form: 2.28728 (no unit)
enhancement, numerical rays: 2.28728 (no unit)
one-direction factor exp(g): 5.98246 (no unit)
enhancement / exp(g): 0.38233 (no unit)
backward share of emission: 2.186e-01 (no unit)
logarithmic slope m: 0.58850 (no unit)
apparent permittivity: 5.7747 (no unit)
apparent activation energy: 0.9684 eV
half-emission cone angle: 49.58 degrees
--- force: 0.0010 eV/angstrom
saddle distance: 84.85 angstrom
axial lowering: 0.1697 eV = 0.006236 hartree
remaining axial barrier: 0.8303 eV
g: 5.6568 (no unit)
enhancement, closed form: 42.1853 (no unit)
enhancement, numerical rays: 42.1853 (no unit)
one-direction factor exp(g): 286.227 (no unit)
enhancement / exp(g): 0.14738 (no unit)
backward share of emission: 1.185e-02 (no unit)
logarithmic slope m: 0.85008 (no unit)
apparent permittivity: 2.7677 (no unit)
apparent activation energy: 0.8557 eV
half-emission cone angle: 35.87 degrees
--- force: 0.0100 eV/angstrom
saddle distance: 26.83 angstrom
axial lowering: 0.5366 eV = 0.019722 hartree
remaining axial barrier: 0.4634 eV
g: 17.8883 (no unit)
enhancement, closed form: 3.09919e+06 (no unit)
enhancement, numerical rays: 3.09919e+06 (no unit)
one-direction factor exp(g): 5.87219e+07 (no unit)
enhancement / exp(g): 0.05278 (no unit)
backward share of emission: 1.613e-07 (no unit)
logarithmic slope m: 0.94741 (no unit)
apparent permittivity: 2.2282 (no unit)
apparent activation energy: 0.4916 eV
half-emission cone angle: 21.84 degrees
finished without a failed check
```
